# Parity, t2g states and the conduction edge of cubic strontium titanate

In a gate stack, the height of the oxide's conduction edge above that of the channel is the barrier that keeps electrons in the channel. This problem asks what fixes the oxide's edge in cubic SrTiO\(_3\). Algebra is in atomic units; numbers are in eV and angstrom.

**Setting.** The lattice constant is \(a\). Ti sits at the origin, the three O atoms of the cell at \(\boldsymbol\tau_j=(a/2)\mathbf e_j\) with \(j=x,y,z\), and Sr at \((a/2)(1,1,1)\). O\(_j\) denotes the oxygen at \(\boldsymbol\tau_j\). The one-electron Hamiltonian \(H\) has the full symmetry of the crystal. The basis consists of Bloch sums of atom-centred orbitals,

\[
|d_\alpha,\mathbf k\rangle=\frac1{\sqrt N}\sum_{\mathbf R}e^{i\mathbf k\cdot\mathbf R}d_\alpha(\mathbf r-\mathbf R),\qquad
|p_{ji},\mathbf k\rangle=\frac1{\sqrt N}\sum_{\mathbf R}e^{i\mathbf k\cdot(\mathbf R+\boldsymbol\tau_j)}p_i(\mathbf r-\mathbf R-\boldsymbol\tau_j),
\]

where \(i\) labels the orbital \(p_x,p_y,p_z\). The t2g orbitals are \(d_{xy},d_{yz},d_{zx}\); the other two d orbitals are called eg.

## (a) Show that Ti 3d and O 2p do not mix at the zone centre. Are rotations alone enough?

**Solution.** Let \(P\) be inversion about a Ti nucleus, \(Pf(\mathbf r)=f(-\mathbf r)\). Since \(p_i(-\mathbf r)=-p_i(\mathbf r)\),

\[
P|p_{ji},\mathbf k\rangle=-\frac1{\sqrt N}\sum_{\mathbf R}e^{i\mathbf k\cdot(\mathbf R+\boldsymbol\tau_j)}\,p_i(\mathbf r+\mathbf R+\boldsymbol\tau_j).
\]

Define \(\mathbf R'=-\mathbf R-2\boldsymbol\tau_j\). This is a lattice vector, because \(2\boldsymbol\tau_j=a\mathbf e_j\). Then \(\mathbf R+\boldsymbol\tau_j=-(\mathbf R'+\boldsymbol\tau_j)\), and the sum becomes

\[
P|p_{ji},\mathbf k\rangle=-|p_{ji},-\mathbf k\rangle,\qquad P|d_\alpha,\mathbf k\rangle=+|d_\alpha,-\mathbf k\rangle .
\]

The second relation follows in the same way from the even parity of d orbitals. Write \(M(\mathbf k)=\langle d_\alpha,\mathbf k|H|p_{ji},\mathbf k\rangle\). Because \(P^\dagger HP=H\),

\[
M(\mathbf k)=\langle Pd_\alpha,\mathbf k|H|Pp_{ji},\mathbf k\rangle=-M(-\mathbf k).
\]

The coupling is odd in \(\mathbf k\), so \(M(0)=0\). Replacing \(H\) by the identity gives the same result for the overlap. The argument covers all five d orbitals and any range of hopping. It also survives spin-orbit coupling, which commutes with \(P\).

Proper rotations alone are not enough. Consider at \(\mathbf k=0\) the combination \(p_z(\mathrm O_x)-p_z(\mathrm O_y)\).

- A quarter turn about \(z\) exchanges the two oxygens and reverses the combination. It also reverses \(d_{xy}\).
- A half turn about \(x\) reverses both.
- A half turn about \([110]\) exchanges \(x\) and \(y\) and reverses \(z\). It leaves both unchanged.

These rotations cannot tell the two states apart, but inversion can. A character sum over the 24 proper rotations allows one t2g–p coupling; over all 48 cubic operations it allows none.

The rule was also tested by quadrature on a \(20^3\) grid, with Gaussian orbitals (exponents 1.5 for Ti d and 0.9 for O p, in Å\(^{-2}\)) in a cubic potential of Gaussian wells 40, 30 and 20 eV deep on Ti, O and Sr, all of exponent 1.5 Å\(^{-2}\). The largest d–p element at \(\mathbf k=0\) is below \(10^{-8}\) eV. At \(\mathbf k=(0.20,0.10,0.30)\,2\pi/a\) the largest t2g–p element is 0.78 eV. The finite value depends on the chosen Gaussians; the zero does not.

## (b) Let d couple only to p on the nearest oxygens. Find the \(d_{xy}\) band and its oxygen content.

**Solution.** Let \(E_t\) and \(E_p\) be the site energies of t2g and O 2p, with \(\Delta=E_t-E_p>0\). The site energy \(E_t\) is the diagonal element in the crystal, including the electrostatic field of the other ions; it is not a free-atom level. For the moment, leave out O–O hopping and overlap.

Mirrors that contain a bond select the couplings. For the bond along \(x\), \(d_{xy}\) is odd under \(y\to-y\) and even under \(z\to-z\). Of the three p orbitals on O\(_x\), \(p_y\) alone shares both signs. On O\(_y\) the partner is likewise \(p_x\). On O\(_z\), \(d_{xy}\) is odd under both \(x\to-x\) and \(y\to-y\), and no p orbital is.

The function \(xy\) changes sign between the two ends of the \(x\) axis, so the hoppings from \(p_y\) at \(+a/2\) and \(-a/2\) are \(-V_\pi\) and \(+V_\pi\). Their sum with Bloch phases is

\[
-V_\pi e^{ik_xa/2}+V_\pi e^{-ik_xa/2}=-2iV_\pi\sin(k_xa/2)\equiv-iW_x ,
\]

and similarly \(-iW_y\) for \(p_x\) on O\(_y\). By the same mirrors these two p orbitals couple to no other d orbital, so the block closes. With amplitudes \(c_d,c_1,c_2\),

\[
(E-E_t)c_d=-iW_xc_1-iW_yc_2,\qquad (E-E_p)c_1=iW_xc_d,\qquad (E-E_p)c_2=iW_yc_d .
\]

Inserting the last two equations in the first gives \((E-E_t)(E-E_p)=W^2\), where

\[
W^2=W_x^2+W_y^2=4V_\pi^2\left[\sin^2(k_xa/2)+\sin^2(k_ya/2)\right].
\]

The upper root of this quadratic is

\[
E_{xy}(\mathbf k)=\frac{E_t+E_p}{2}+\sqrt{\frac{\Delta^2}{4}+W^2}\;\ge\;E_t .
\]

For the oxygen weight \(w_p\), the p equations give

\[
\frac{|c_1|^2+|c_2|^2}{|c_d|^2}=\frac{W^2}{(E-E_p)^2}=\frac{E-E_t}{E-E_p}
\quad\Rightarrow\quad
w_p=\frac{E-E_t}{2E-E_t-E_p}.
\]

The state is antibonding: oxygen admixture pushes it up, and both the push and the admixture vanish at \(\mathbf k=0\). For small \(k\), \(W^2\approx V_\pi^2a^2(k_x^2+k_y^2)\) and

\[
E_{xy}\approx E_t+\frac{V_\pi^2a^2}{\Delta}(k_x^2+k_y^2),\qquad m^*=\frac{\Delta}{2V_\pi^2a^2}
\]

in the \(xy\) plane. Covalency therefore sets the mass but not the band bottom. Along \(k_z\) the band is flat.

## (c) Does the edge survive O–O hopping, d–p overlap and the eg states?

**Solution.** Parity settles the zone centre, but an edge is a minimum over the whole zone, so a bound at every \(\mathbf k\) is needed. Take all 14 orbitals (five d, nine p) and assume:

1. the d block is diagonal, with eg site energy \(E_e\ge E_t\);
2. all levels of the p block lie below \(E_t\) at every \(\mathbf k\);
3. overlap occurs only between d and p, and the overlap matrix \(S\) is positive definite.

The d–p and p–p couplings may have any strength and range compatible with these assumptions.

Let \(\lambda_1\le\dots\le\lambda_{14}\) solve \(Hc=\lambda Sc\), and let \(\mathcal R(v)=v^\dagger Hv/v^\dagger Sv\). The d orbitals span 5 dimensions and the ten lowest eigenvectors span 10. Since \(5+10>14\), the two spaces share a nonzero vector \(v\). As a d vector it has \(\mathcal R(v)\ge E_t\); as a combination of the ten lowest eigenvectors it has \(\mathcal R(v)\le\lambda_{10}\). Hence

\[
\lambda_{10}(\mathbf k)\ge E_t\quad\text{for every }\mathbf k .
\]

In the same way, the 9-dimensional p space and the 6-dimensional span of eigenvectors 9 to 14 share a vector, because \(9+6>14\). It gives \(\lambda_9(\mathbf k)\le\) the top of the p block \(<E_t\).

Formal valences supply 2 electrons from Sr, 4 from Ti and \(3\times4\) from O, in total 18. They fill nine bands, so \(\lambda_{10}\) is the lowest conduction band. At \(\mathbf k=0\) part (a) removes the d–p coupling and overlap. The levels are then nine p levels below \(E_t\), three at \(E_t\) and two at \(E_e\), so that

\[
\min_{\mathbf k}\lambda_{10}(\mathbf k)=\lambda_{10}(0)=E_t .
\]

Parity supplies the equality and the bound supplies the minimum. If \(E_e<E_t\) and the p levels also lie below \(E_e\), the edge moves to \(E_e\). If a p level rises above \(E_t\), the argument no longer guarantees a gap, and the identification of the edge can fail.

## (d) Is the minimum a single point? What happens when Ti moves off centre along \(z\)?

**Solution.** On the line \((0,0,k_z)\) the mirrors \(x\to-x\) and \(y\to-y\) leave \(\mathbf k\) unchanged. They return each atom to itself up to an in-plane lattice vector, whose Bloch phase is 1. The signs under the two mirrors are

\[
d_{xy}:(-,-),\qquad p_x:(-,+),\qquad p_y:(+,-),\qquad p_z:(+,+).
\]

No O 2p state matches \(d_{xy}\), whatever the range of the coupling. In the model of part (c), \(d_{xy}\) therefore stays at \(E_t\) along the whole line. By cubic symmetry \(d_{yz}\) does so along \(k_x\) and \(d_{zx}\) along \(k_y\). The minimum contains three lines through the zone centre.

A uniform Ti shift \(u\) along \(z\) breaks inversion but keeps both mirrors, so at \(\mathbf k=0\) \(d_{xy}\) remains unmixed. The states \(d_{yz}\) and \(d_{zx}\) do mix. Inversion now relates \(u\) to \(-u\), so their coupling is odd in \(u\) and their energy shift starts at order \(u^2\). The bound of part (c) still holds if the site energies are held fixed, because the shift then changes the d–p block alone. The edge stays at \(E_t\) while \(d_{yz}\) and \(d_{zx}\) rise.

## (e) Evaluate the model with rough parameters for SrTiO\(_3\).

**Solution.** Take \(a=3.90\) Å, \(E_p=0\), \(E_t=3.60\) eV, \(E_e=5.60\) eV, and Ti–O hoppings \(V_\sigma=-2.30\) eV and \(V_\pi=1.20\) eV. The high \(E_e\) stands in for the push that eg receives from O 2s. At \(\mathbf k=0\) t2g receives none, since each t2g orbital is odd under two of the cube-face mirrors and the O s sums are even.

At X, \((\pi/a,0,0)\), \(W^2=4(1.20)^2=5.76\) eV\(^2\). Without O–O hopping,

\[
E_{xy}=1.80+\sqrt{1.80^2+5.76}=4.80\ \text{eV},\qquad w_p=\frac{4.80-3.60}{9.60-3.60}=0.20 .
\]

At M, \((\pi/a,\pi/a,0)\), \(W^2\) doubles to 11.52 eV\(^2\), giving 5.64 eV and \(w_p=0.27\). At the zone centre the values are 3.60 eV and zero.

Now add O–O hoppings of 0.20 eV (σ) and −0.05 eV (π). The condition on the p block can be checked by bounding row sums. Between two neighbouring oxygens, the hopping elements in the plane of their cube axes have magnitudes \(\tfrac12|0.20-0.05|=0.075\) and \(\tfrac12(0.20+0.05)=0.125\) eV. The p orbital normal to that plane has a single element, of magnitude 0.05 eV. With four neighbours of each of the two other kinds, no row sum exceeds \(8(0.075+0.125)=1.6\) eV. Every p level is therefore below 3.60 eV.

Diagonalization on a mesh of \(7^3\) points over one octant of the zone puts the conduction edge at 3.600 eV, or 0.1323 hartree above \(E_p\). It stays there with d–p overlaps of 0.08 (σ) and −0.06 (π). Without overlap, the valence top on this mesh is 0.50 eV and the gap 3.10 eV.

## (f) Which neglected effects move the edge, and what does this mean for a gate stack?

**Solution.** Symmetry forbids d–p mixing at \(\mathbf k=0\), but it permits other couplings. The sizes below use rough parameters, each effect taken separately.

**Ti–Ti hopping.** The orbital \(d_{xy}\) forms π bonds along \(x\) and \(y\) and δ bonds along \(z\). With \(V_{dd\pi}=0.08\) and \(V_{dd\delta}=-0.02\) eV, the shift at \(\mathbf k=0\) is

\[
4V_{dd\pi}+2V_{dd\delta}=0.32-0.04=+0.28\ \text{eV}.
\]

The term \(2V_{dd\delta}\cos k_za\) also bends the flat line upward away from the centre, by \(-4V_{dd\delta}=0.08\) eV at its end.

**Sr 4d.** These states are even and can mix with t2g. Along each of the eight \([111]\)-type bonds, \(d_{xy}\) has σ, π and δ weights 1/3, 2/9 and 4/9. With hoppings \(-0.6\), 0.3 and 0 eV, the coupling is \(8(-0.200+0.067)=-1.07\) eV. For an Sr level 5.0 eV higher,

\[
\delta E=2.5-\sqrt{2.5^2+1.07^2}=-0.22\ \text{eV}.
\]

On the line \((0,0,k_z)\) this coupling falls as \(\cos(k_za/2)\), so it also bends the flat line upward, by 0.22 eV at its end. The Sr and Ti–Ti shifts at \(\mathbf k=0\) are the largest found here. Their opposite signs give a partial cancellation that depends on the parameters.

**Spin-orbit coupling.** A constant of 0.020 eV lowers the edge by 0.010 eV and splits t2g by 0.030 eV.

**Gate field.** Take 0.5 MV/cm along \([001]\) and a constant relative permittivity of 200. The polarization is 8.8 μC/cm\(^2\). Assigned wholly to Ti with effective charge 7, it means a shift of 0.047 Å. With hopping falling as the inverse fourth power of distance and site energies fixed, \(d_{yz}\) and \(d_{zx}\) rise by 0.035 eV and \(d_{xy}\) stays. At this permittivity the assumed field gives more polarization than a transistor channel needs: a channel density of \(10^{13}\) electrons per cm\(^2\) corresponds to only 1.6 μC/cm\(^2\), and the splitting falls roughly as the square of the polarization.

**Thermal motion.** At 300 K, a force constant \(K=5\) eV/Å\(^2\) gives \(u=\sqrt{k_BT/K}=0.072\) Å per axis. A frozen, uniform shift of this size along all three axes raises the lowest conduction level at \(\mathbf k=0\) by 0.13 eV and the highest t2g level by 0.21 eV. It is a scale for the effect, not a phonon average, and changes of the site energies are left out. The value of \(K\) stands for the local stiffness of one ion; the permittivity and charge used above imply a much softer uniform mode, about 0.75 eV/Å\(^2\).

**The real case.** Bulk SrTiO\(_3\) has a gap of roughly 3 eV. The model's 3.1 eV reflects the choice of \(E_t\) and is no prediction. On silicon the conduction offset is known to be small, which makes electron leakage a concern. In the model the offset is \(E_t\), plus the interface dipole step, minus the silicon conduction edge, all on a common energy scale; the dipole is not calculated here. Real films break the assumption of a perfect cubic crystal. Uniform biaxial strain can split t2g. As long as it induces neither a polar distortion nor octahedral rotations, it keeps inversion and the five-atom cell, and the zero of part (a) remains. Octahedral rotations, which SrTiO\(_3\) shows at low temperature and can show under strain, keep inversion about Ti but double the cell. Even O 2p combinations then fold to the zone centre and mix with t2g. In the model, with site energies fixed, a \(5^\circ\) rotation about \(z\) raises \(d_{xy}\) there by about 0.085 eV and \(d_{yz}\), \(d_{zx}\) by under 0.01 eV, while the minimum over the zone stays at \(E_t\). Interfaces and polar distortions remove inversion, and the two displacement estimates above give t2g level shifts of up to about 0.2 eV. For the displacement along \([001]\), the edge itself stays in place only while the site energies are held fixed; in the Gaussian potential of part (a), a shift of 0.047 Å changes the t2g diagonal elements by up to about 0.01 eV.

For design, stronger Ti–O π hopping at fixed \(E_t\) lowers the mass of each t2g band in its own plane without moving the edge. For a given channel, raising the barrier within this model means raising the cation d site energy or changing the interface dipole. This holds while the d–d and Sr terms, each 0.2 to 0.3 eV here, stay unchanged. The numerical output lists the remaining values.

## Computed results

```
Lattice constant a = 3.90 angstrom
Site energies E_p, E_t, E_e = 0.00, 3.60, 5.60 eV
Ti-O hoppings sigma, pi = -2.30, 1.20 eV
O-O hoppings sigma, pi = 0.20, -0.05 eV
O 2p at Gamma: copies of T1u, T2u = 2, 1
Allowed t2g-p couplings, full cubic group = 0
Allowed t2g-p couplings, proper rotations only = 1
Allowed xy-p couplings on the line (0,0,kz) = 0
Quadrature with model Gaussians, largest |<d|H|p>|:
  all d, Gamma, below 1e-8 eV: True
  t2g, k = (0.20,0.10,0.30) 2pi/a: 0.78 eV
  xy, k = (0,0,0.25) 2pi/a, below 1e-8 eV: True
  yz, k = (0,0,0.25) 2pi/a: 0.70 eV
  yz, Gamma, Ti moved 0.10 angstrom on z: 0.73 eV
  eg with O s at Gamma: 1.04 eV
  t2g overlap with Sr d at Gamma: 0.319
d_xy at Gamma: energy 3.600 eV, O 2p weight 0.000
d_xy at X: energy 4.800 eV, O 2p weight 0.200
d_xy at M: energy 5.642 eV, O 2p weight 0.266
Conduction edge over zone, with O-O hopping = 3.600 eV
Conduction edge, with d-p overlap too = 3.600 eV
Conduction edge above E_p = 0.1323 hartree
Highest level of O 2p block on mesh = 0.500 eV
Valence top on mesh = 0.500 eV
Gap on mesh = 3.100 eV
Ti-Ti hoppings sigma, pi, delta = -0.12, 0.08, -0.02 eV
Edge shift from Ti-Ti hopping = +0.280 eV
Ti-Sr d hoppings sigma, pi, delta = -0.6, 0.3, 0.0 eV
Sr 4d level above Ti t2g = 5.0 eV
Ti t2g - Sr 4d coupling at Gamma = -1.067 eV
Edge shift from Sr 4d mixing = -0.218 eV
Spin-orbit constant = 0.020 eV
Edge shift from spin-orbit coupling = -0.0103 eV
Spin-orbit splitting of t2g = 0.0303 eV
Field in oxide = 0.5 MV/cm
Relative permittivity, Ti effective charge = 200, 7 e
Polarization = 8.8 uC/cm2
Ti shift on [001] from field = 0.047 angstrom
Edge (xy) change from that shift = 0.0000 eV
Rise of yz and zx from that shift = 0.0349 eV
Temperature = 300 K
Ti force constant = 5.0 eV/angstrom^2
Thermal Ti shift per axis = 0.072 angstrom
Edge rise, frozen uniform [111] shift of that size = 0.1348 eV
```
